# Sulfur chemical potential of an equilibrium S2–S8 vapour: verification in Python

```python
"""Sulfur chemical potential of an equilibrium vapour S2...S8.

Result under test: mu is the unique root of
    ln sum_n exp(n*mu/kT - g_n/kT) = ln(P/P0),
found by a Newton iteration with guaranteed convergence.
n: atoms per molecule; g_n: standard Gibbs energy per molecule (eV);
h_n: enthalpy per molecule (eV); x_n: mole fraction; nbar: mean n;
T: temperature (K); P: total pressure (Pa); P0: 1 bar; u = mu/kT.
Energy zero: S8 ground level, one eighth per atom.
Molecular parameters are round, rough values typical of sulfur molecules.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize
from scipy.special import logsumexp

KB = const.k / const.e
P0 = const.bar
TORR = const.torr
SIZES = np.arange(2, 9)
ATOM_MASS_U = 32.06
MASS = SIZES * ATOM_MASS_U * const.atomic_mass
ENERGY = np.array([1.05, 1.05, 1.00, 0.70, 0.27, 0.25, 0.0])
STIFF = np.array([720., 600., 550., 450., 450., 450., 450.])
SOFT = np.array([200., 280., 190., 200., 220., 180., 170.])
N_STIFF = np.array([1, 2, 3, 5, 6, 7, 8])
N_SOFT = np.array([0, 1, 3, 4, 6, 8, 10])
SYMMETRY = np.array([2, 2, 2, 1, 6, 1, 8])
SPIN = np.array([3, 1, 1, 1, 1, 1, 1])
CM_TO_K = 100 * const.h * const.c / const.k
D_S2, D_CHAIN, D_RING = 1.90, 1.95, 2.05
CHAIN_ANGLE, RING_ANGLE = 110.0, 105.0


def ring_shape(n):
    """Radius and rms height (angstrom) of a puckered ring."""
    radius = (D_RING * np.sin(np.radians(RING_ANGLE / 2))
              / np.sin(2 * np.pi / n))
    height2 = (D_RING**2 - (2 * radius * np.sin(np.pi / n))**2) / 4
    assert height2 > 0
    return radius, np.sqrt(height2)


def inertia(points):
    """Principal moments (u angstrom^2) of equal sulfur atoms."""
    r = points - points.mean(axis=0)
    tensor = ATOM_MASS_U * (np.sum(r**2) * np.eye(3) - r.T @ r)
    return np.linalg.eigvalsh(tensor)


def moments(n):
    c, s = np.cos(np.radians(CHAIN_ANGLE)), np.sin(np.radians(CHAIN_ANGLE))
    d = D_CHAIN
    if n == 2:
        return np.array([ATOM_MASS_U * D_S2**2 / 2])
    if n == 3:
        return inertia(np.array([[d, 0, 0], [0, 0, 0], [d*c, d*s, 0]]))
    if n == 4:
        return inertia(np.array([[-d/2 + d*c, d*s, 0], [-d/2, 0, 0],
                                 [d/2, 0, 0], [d/2 - d*c, d*s, 0]]))
    radius, height = ring_shape(n)
    side = n * ATOM_MASS_U * (radius**2 / 2 + height**2)
    return np.array([side, side, n * ATOM_MASS_U * radius**2])


def rot_temperatures(n):
    return const.hbar**2 / (2 * const.k * moments(n)
                            * const.atomic_mass * 1e-20)


ROT_POWER = np.array([1.0] + [1.5] * 6)
ROT_CONST = np.array(
    [-np.log(rot_temperatures(2)[0])]
    + [0.5 * np.log(np.pi / np.prod(rot_temperatures(n)))
       for n in SIZES[1:]]) - np.log(SYMMETRY)


def log_parts(T, soft=SOFT):
    """ln q of translation (at P0), rotation and vibration."""
    trans = (1.5 * np.log(2 * np.pi * MASS * const.k * T / const.h**2)
             + np.log(const.k * T / P0))
    rot = ROT_CONST + ROT_POWER * np.log(T)
    vib = -(N_STIFF * np.log1p(-np.exp(-STIFF * CM_TO_K / T))
            + N_SOFT * np.log1p(-np.exp(-soft * CM_TO_K / T)))
    return trans, rot, vib


def standard_gibbs(T, energy=ENERGY, soft=SOFT):
    return energy - KB * T * (sum(log_parts(T, soft)) + np.log(SPIN))


def enthalpy(T):
    a, b = STIFF * CM_TO_K / T, SOFT * CM_TO_K / T
    return ENERGY + KB * T * (2.5 + ROT_POWER + N_STIFF * a / np.expm1(a)
                              + N_SOFT * b / np.expm1(b))


def newton(reduced_g, log_p, start=None):
    """Root u, mole fractions and the list of (u, F)."""
    u = np.min((reduced_g + log_p) / SIZES) if start is None else start
    history = []
    for _ in range(200):
        terms = SIZES * u - reduced_g - log_p
        F = logsumexp(terms)
        history.append((u, F))
        weights = np.exp(terms - F)
        if abs(F) < 5e-12:
            return u, weights, history
        u = u - F / (weights @ SIZES)
    raise RuntimeError("Newton iteration did not converge")


def state(T, P, energy=ENERGY, soft=SOFT, lnweight=0.0):
    """mu (eV), mole fractions, nbar, ln(p2/p8), history."""
    g = standard_gibbs(T, energy, soft) / (KB * T) - lnweight
    u, x, history = newton(g, np.log(P / P0))
    return KB * T * u, x, x @ SIZES, -6 * u - g[0] + g[-1], history


def crossover(P, **changes):
    return brentq(lambda T: state(T, P, **changes)[3], 300, 1500,
                  xtol=1e-9)


def gibbs_minimum(T, P):
    """Direct minimisation of G/kT per sulfur atom."""
    g = standard_gibbs(T) / (KB * T)
    reference = g[-1] / 8

    def amounts(y):
        return np.exp(y - logsumexp(y)) / SIZES

    def total(y):
        N = amounts(y) + 1e-300
        return N @ (g + np.log(N / N.sum()) + np.log(P / P0)) - reference

    best = minimize(total, np.zeros(7), method="BFGS",
                    options={"gtol": 1e-7, "maxiter": 1000})
    N = amounts(best.x)
    return best.fun + reference, N / N.sum()


# --- partition functions against explicit sums over levels ---
T_test = 700.0
theta = rot_temperatures(2)[0]
N_odd = np.arange(1, 1001, 2)
level_sum = np.sum((2*N_odd + 1) * np.exp(-theta*N_odd*(N_odd + 1)/T_test))
assert abs(level_sum / np.exp(log_parts(T_test)[1][0]) - 1) < 1e-3
tb, _, tc = rot_temperatures(8)
J, K = np.arange(501)[:, None], np.arange(-500, 501)[None, :]
levels = (2*J + 1) * np.exp(-(tb*J*(J + 1) + (tc - tb)*K**2) / 100.0)
top_sum = np.sum(np.where(np.abs(K) <= J, levels, 0.0))
assert abs(top_sum / (8 * np.exp(log_parts(100.0)[1][-1])) - 1) < 1e-3
quanta = np.arange(3000)
vib_sum = (N_STIFF[-1] * np.log(np.sum(np.exp(
    -quanta * STIFF[-1] * CM_TO_K / T_test)))
    + N_SOFT[-1] * np.log(np.sum(np.exp(
        -quanta * SOFT[-1] * CM_TO_K / T_test))))
assert abs(vib_sum - log_parts(T_test)[2][-1]) < 1e-9
box = 20e-9
k_box = np.arange(1, 30001)
box_sum = np.sum(np.exp(-k_box**2 * const.h**2
                        / (8 * MASS[0] * box**2 * const.k * T_test)))
trans_q = np.exp(log_parts(T_test)[0][0]) * P0 / (const.k * T_test)
assert abs((box_sum + 0.5) / (trans_q**(1/3) * box) - 1) < 1e-6

# --- ring geometry: bonds, angles, moments, proper rotations ---
for n in (6, 8):
    radius, height = ring_shape(n)
    i = np.arange(n)
    X = np.column_stack([radius*np.cos(2*np.pi*i/n),
                         radius*np.sin(2*np.pi*i/n), height*(-1.0)**i])
    left, right = X[0] - X[1], X[2] - X[1]
    assert abs(np.linalg.norm(left) - D_RING) < 1e-10
    angle = np.degrees(np.arccos(left @ right / D_RING**2))
    assert abs(angle - RING_ANGLE) < 1e-8
    assert np.allclose(inertia(X), np.sort(moments(n)), rtol=1e-10)
    count = 0
    for sense in (1, -1):
        for shift in range(n):
            Y = X[(sense * i + shift) % n]
            U, _, Vt = np.linalg.svd(X.T @ Y)
            D = np.diag([1, 1, np.sign(np.linalg.det(U @ Vt))])
            count += np.linalg.norm(X @ U @ D @ Vt - Y) < 1e-8
    assert count == SYMMETRY[n - 2]

# --- Newton bounds on random gases and poor starting points ---
rng = np.random.default_rng(4)
for _ in range(300):
    g_rand, lp = rng.uniform(-40, 40, 7), rng.uniform(-15, 5)
    root = newton(g_rand, lp)[0]
    upper = np.min((g_rand + lp) / SIZES)
    assert -1e-10 < upper - root < np.log(7) / 2 + 1e-10
    for start in (None, root + rng.uniform(-60, 60)):
        path = newton(g_rand, lp, start)[2]
        err = np.array([p[0] for p in path]) - root
        if start is not None:
            err = err[1:]
        assert np.all(err > -1e-10)
        assert np.all(err[1:] <= 0.75 * err[:-1] + 1e-10)
        assert np.all(err[1:] <= 2.25 * err[:-1]**2 + 1e-10)

# --- equilibrium against Gibbs minimisation and polynomial roots ---
P = 10 * TORR
T_cross = crossover(P)
for T in (600.0, T_cross, 900.0):
    mu, x, nbar, _, history = state(T, P)
    g_min, x_min = gibbs_minimum(T, P)
    assert abs(g_min - mu / (KB * T)) < 1e-5
    assert np.max(np.abs(x_min - x)) < 1e-3
    u0 = history[0][0]
    c = np.exp(SIZES*u0 - standard_gibbs(T)/(KB*T) - np.log(P/P0))
    roots = np.roots(np.r_[c[::-1], 0.0, -1.0])
    good = roots[(np.abs(roots.imag) < 1e-8) & (roots.real > 0)].real
    assert len(good) == 1
    assert abs(u0 + np.log(good[0]) - mu / (KB * T)) < 1e-8
    # responses against finite differences
    dT = 0.05
    slope_T = (state(T + dT, P)[0] - state(T - dT, P)[0]) / (2 * dT)
    h_atom = x @ enthalpy(T) / nbar
    assert abs(slope_T / ((mu - h_atom) / T) - 1) < 1e-6
    dl = 1e-4
    slope_P = (state(T, P*np.exp(dl))[0]
               - state(T, P*np.exp(-dl))[0]) / (2 * dl)
    assert abs(slope_P / (KB * T / nbar) - 1) < 1e-6
    for j in range(7):
        dE = np.zeros(7)
        dE[j] = 1e-5
        slope_E = (state(T, P, energy=ENERGY + dE)[0]
                   - state(T, P, energy=ENERGY - dE)[0]) / 2e-5
        assert abs(slope_E - x[j] / nbar) < 1e-6
    h_fd = -T**2 * (standard_gibbs(T + dT)/(T + dT)
                    - standard_gibbs(T - dT)/(T - dT)) / (2 * dT)
    assert np.max(np.abs(h_fd - enthalpy(T))) < 1e-6
    ratio_fd = (state(T + dT, P)[3] - state(T - dT, P)[3]) / (2 * dT)
    h = enthalpy(T)
    ratio_law = (6 * h_atom + h[0] - h[-1]) / (KB * T**2)
    assert abs(ratio_fd / ratio_law - 1) < 1e-5

# --- uniqueness of the crossover on the whole search range ---
scan = np.linspace(300, 1500, 121)
for T in scan:
    per_atom = enthalpy(T) / SIZES
    assert np.all(per_atom[:-1] > per_atom[-1])
assert np.all(np.diff([state(T, P)[3] for T in scan]) > 0)

# --- condensation estimate: rough boiling point and heat ---
BOIL_K, HEAT_EV = 720.0, 0.70
dew = 1 / (1/BOIL_K + KB * np.log(const.atm / P) / HEAT_EV)
assert dew < 550


def row(values, digits):
    return " ".join(f"{v:.{digits}f}" for v in values)


print(f"Total pressure: {P/TORR:.1f} Torr = {P:.1f} Pa; P0 = {P0:.0f} Pa")
print("Energies e2..e8 (eV):", row(ENERGY, 2))
print("Stiff modes S2..S8 (cm^-1):", row(STIFF, 0))
print("Soft modes S3..S8 (cm^-1):", row(SOFT[1:], 0))
print("Number of stiff modes S2..S8:", *N_STIFF)
print("Number of soft modes S2..S8:", *N_SOFT)
print("Symmetry numbers S2..S8:", *SYMMETRY)
print(f"Bonds S2, chain, ring (angstrom): {D_S2} {D_CHAIN} {D_RING}")
print(f"Angles chain, ring (degree): {CHAIN_ANGLE} {RING_ANGLE}")
print(f"Atomic mass: {ATOM_MASS_U} u")
for j in (0, 6):
    print(f"ln q trans, rot, vib of S{SIZES[j]} at 700 K:",
          row([part[j] for part in log_parts(700.0)], 3))
print("g2..g8 at 700 K (eV):", row(standard_gibbs(700.0), 4))
print(f"kT at 700 K: {KB*700:.6f} eV; ln(P/P0): {np.log(P/P0):.4f}")
mu7, _, _, _, path7 = state(700.0, P)
for k, (u, F) in enumerate(path7):
    print(f"Newton {k} at 700 K: mu = {KB*700*u:.8f} eV, F = {F:.2e}")
print("Table at 10 Torr: T (K), mu (eV), nbar, x2..x8 (%)")
for T in (550, 600, 650, 700, 750, 800, 900, 1000):
    mu, x, nbar, _, _ = state(float(T), P)
    print(f"{T:5d} {mu:.4f} {nbar:.3f} |", row(100 * x, 2))
mu_c, x_c, nbar_c, _, _ = state(T_cross, P)
print(f"Crossover p2 = p8: T = {T_cross:.1f} K, mu = {mu_c:.4f} eV"
      f" = {mu_c*const.e*const.N_A/1000:.2f} kJ/mol")
print(f"At crossover: nbar = {nbar_c:.3f}, x2..x8 (%) =", row(100*x_c, 2))
print(f"Leading molecule at crossover: S{SIZES[np.argmax(x_c)]}")
half8 = brentq(lambda T: state(T, P)[1][-1] - 0.5, 300, 1500)
half2 = brentq(lambda T: state(T, P)[1][0] - 0.5, 300, 1500)
print(f"S8 falls to 50 % at {half8:.1f} K; S2 reaches 50 % at {half2:.1f} K")
pure = (standard_gibbs(T_cross) + KB*T_cross*np.log(P/P0)) / SIZES
print(f"Pure S2, S8 branches at crossover (eV): {pure[0]:.4f} {pure[-1]:.4f}")
h_c = x_c @ enthalpy(T_cross) / nbar_c
print(f"dmu/dT at crossover: {1000*(mu_c - h_c)/T_cross:.4f} meV/K")
print(f"dmu/dlnP at crossover: {1000*KB*T_cross/nbar_c:.3f} meV")
for p_torr in (0.1, 1.0):
    tc_p = crossover(p_torr * TORR)
    print(f"Crossover at {p_torr} Torr: {tc_p:.1f} K, "
          f"mu = {state(tc_p, p_torr*TORR)[0]:.4f} eV")
only = np.array([0., -200., -200., -200., -200., -200., 0.])
e2, e67, soft8, w7 = (np.zeros(7) for _ in range(4))
e2[0], e67[4:6], w7[5] = 0.05, 0.05, np.log(2)
soft8[-1] = 0.1 * SOFT[-1]
print("Changes: mu shift at the 10 Torr crossover T, and crossover shift")
for label, change in (
        ("S2 and S8 only", {"lnweight": only}),
        ("e2 + 0.05 eV", {"energy": ENERGY + e2}),
        ("e6 and e7 + 0.05 eV", {"energy": ENERGY + e67}),
        ("S8 soft modes + 10 %", {"soft": SOFT + soft8}),
        ("S7 weight doubled", {"lnweight": w7})):
    d_mu = 1000 * (state(T_cross, P, **change)[0] - mu_c)
    print(f"  {label}: {d_mu:+.2f} meV, {crossover(P, **change)-T_cross:+.2f} K")
T_hot, BOND_EV, SINGLET_EV, VIRIAL_NM3 = 1000.0, 4.4, 0.6, 2.0
mu_h, x_h, nbar_h, _, _ = state(T_hot, P)
atom_q = (2*np.pi*MASS[0]/2*const.k*T_hot/const.h**2)**1.5*const.k*T_hot/P0
x_atom = (9 * atom_q * P0 / P
          * np.exp((mu_h - (ENERGY[0] + BOND_EV)/2) / (KB*T_hot)))
singlet = x_h[0] * np.log1p(2/3 * np.exp(-SINGLET_EV/(KB*T_hot)))
print(f"Rough S2 bond {BOND_EV} eV: S atom fraction at 1000 K {x_atom:.1e}")
print(f"Rough S2 singlet at {SINGLET_EV} eV: mu shift at 1000 K "
      f"{-1000*KB*T_hot*singlet/nbar_h:.3f} meV")
print(f"Rough virial size {VIRIAL_NM3} nm^3: mu shift at crossover about "
      f"{1000*VIRIAL_NM3*1e-27*P/const.e/nbar_c:.1e} meV")
print(f"Rough boiling point {BOIL_K:.0f} K at 1 atm, heat {HEAT_EV:.2f} eV: "
      f"dew point {dew:.0f} K")
print("every check passed")
```

Output:

```
Total pressure: 10.0 Torr = 1333.2 Pa; P0 = 100000 Pa
Energies e2..e8 (eV): 1.05 1.05 1.00 0.70 0.27 0.25 0.00
Stiff modes S2..S8 (cm^-1): 720 600 550 450 450 450 450
Soft modes S3..S8 (cm^-1): 280 190 200 220 180 170
Number of stiff modes S2..S8: 1 2 3 5 6 7 8
Number of soft modes S2..S8: 0 1 3 4 6 8 10
Symmetry numbers S2..S8: 2 2 2 1 6 1 8
Bonds S2, chain, ring (angstrom): 1.9 1.95 2.05
Angles chain, ring (degree): 110.0 105.0
Atomic mass: 32.06 u
ln q trans, rot, vib of S2 at 700 K: 18.967 6.728 0.258
ln q trans, rot, vib of S8 at 700 K: 21.047 13.762 16.252
g2..g8 at 700 K (eV): -0.5818 -0.9303 -1.2603 -1.7968 -2.3067 -2.7127 -3.0800
kT at 700 K: 0.060321 eV; ln(P/P0): -4.3176
Newton 0 at 700 K: mu = -0.42784943 eV, F = 1.18e+00
Newton 1 at 700 K: mu = -0.44188109 eV, F = 1.23e-01
Newton 2 at 700 K: mu = -0.44371522 eV, F = 2.05e-03
Newton 3 at 700 K: mu = -0.44374696 eV, F = 6.03e-07
Newton 4 at 700 K: mu = -0.44374697 eV, F = 5.26e-14
Table at 10 Torr: T (K), mu (eV), nbar, x2..x8 (%)
  550 -0.3112 6.846 | 0.78 0.23 0.06 1.37 38.66 27.90 31.00
  600 -0.3516 6.434 | 4.33 1.19 0.25 3.40 42.36 28.72 19.75
  650 -0.3947 5.551 | 17.19 4.23 0.79 6.23 37.64 23.48 10.44
  700 -0.4437 3.893 | 47.22 9.74 1.48 6.88 20.57 11.01 3.10
  750 -0.5054 2.487 | 78.32 11.54 1.22 3.00 4.07 1.59 0.25
  800 -0.5782 2.138 | 89.78 8.46 0.56 0.68 0.40 0.10 0.01
  900 -0.7319 2.043 | 95.87 3.97 0.11 0.04 0.01 0.00 0.00
 1000 -0.8891 2.021 | 97.90 2.07 0.03 0.00 0.00 0.00 0.00
Crossover p2 = p8: T = 637.6 K, mu = -0.3837 eV = -37.02 kJ/mol
At crossover: nbar = 5.839, x2..x8 (%) = 12.61 3.20 0.62 5.55 39.90 25.50 12.61
Leading molecule at crossover: S6
S8 falls to 50 % at 486.3 K; S2 reaches 50 % at 703.8 K
Pure S2, S8 branches at crossover (eV): -0.3268 -0.3695
dmu/dT at crossover: -0.8805 meV/K
dmu/dlnP at crossover: 9.411 meV
Crossover at 0.1 Torr: 537.8 K, mu = -0.3345 eV
Crossover at 1.0 Torr: 583.6 K, mu = -0.3565 eV
Changes: mu shift at the 10 Torr crossover T, and crossover shift
  S2 and S8 only: +12.69 meV, +37.13 K
  e2 + 0.05 eV: +0.70 meV, +25.16 K
  e6 and e7 + 0.05 eV: +4.79 meV, +12.57 K
  S8 soft modes + 10 %: +0.68 meV, -17.00 K
  S7 weight doubled: -2.07 meV, -5.70 K
Rough S2 bond 4.4 eV: S atom fraction at 1000 K 6.1e-08
Rough S2 singlet at 0.6 eV: mu shift at 1000 K -0.026 meV
Rough virial size 2.0 nm^3: mu shift at crossover about 2.9e-03 meV
Rough boiling point 720 K at 1 atm, heat 0.70 eV: dew point 520 K
every check passed
```
